**Gate and substrate currents in the lucky-electron model**

With constant prefactors and energies, a shared mean free path and a nearly uniform field over the lucky flight, $I_g/I_d\propto(I_{sub}/I_d)^{\Phi_b/\Phi_i}$. Here $I_g$, $I_{sub}$ and $I_d$ are the gate, substrate and channel currents, and $\Phi_b$ and $\Phi_i$ are the oxide-barrier and ionization energies. The program asserts the elimination law using survival probabilities built up step by step, at three fields and two mean free paths. It also compares simulated free flights with the exponential survival law, and integrated currents and their slopes with the exponential-integral formulas. Further assertions cover the escape-cone estimate, the nonlocal flight formulas, image-force lowering and the WKB exponent. For the example, the ideal exponent is 2.46, while the integrated local model has a slope of 2.27 at the middle field. The separate nonlocal estimate, which covers only flights ending at the field peak, gives 3.27 for a field decay length of 300 nm and 2.52 for 3000 nm, which shows how strongly the simple law depends on a nearly uniform field.

## Check in Python

```python
# Result under test: in the local lucky-electron model
#   Ig/Id = C2 * (Isub/(C1*Id))**r,   r = barrier energy / ionization energy,
# when prefactors and energies are constant and the field is uniform over
# the lucky path. Id: channel current; Isub: substrate; Ig: gate current.
# Internal units: energy eV, length nm, field V/nm (1 MV/cm = 0.1 V/nm).
# a, b: ionization and barrier energies divided by (q * mfp * peak field).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import exp1

phi_i, phi_b = 1.3, 3.2
mfp = 7.8
decay = 300.0
length_i = 5.0          # prefactor length for ionization
length_g = 1.0e4        # prefactor length for gate injection
drain_current = 1.0e-3  # A
MV_CM = 0.1
fields = np.array([0.25, 0.30, 0.35]) * MV_CM
mid = fields[1]
r = phi_b / phi_i
a, b = phi_i / (mfp * mid), phi_b / (mfp * mid)


def log_survival(threshold, peak, free_path, decay_length=np.inf):
    """March back from the field peak; multiply small-step survivals."""
    step = 0.002
    x = (np.arange(300000) + 0.5) * step
    gain = np.cumsum(peak * np.exp(-x / decay_length)) * step
    assert gain[-1] > threshold
    steps = np.interp(threshold, gain, np.arange(1, len(x) + 1))
    return steps * np.log1p(-step / free_path)


def log_slope(gate_log, sub_log, peak, change=0.01):
    hi, lo = peak * (1 + change), peak * (1 - change)
    return (gate_log(hi) - gate_log(lo)) / (sub_log(hi) - sub_log(lo))


def profile_ratio(threshold, prefactor_length, peak):
    """Sum the local rate over an exponentially decaying field."""
    def rate(x):
        local = peak * np.exp(-x / decay)
        return np.exp(-threshold / (mfp * local)) / prefactor_length
    return quad(rate, 0, 3 * decay, epsabs=0, epsrel=1e-9, limit=200)[0]


# Collision-by-collision simulation of free flights in a uniform field.
rng = np.random.default_rng(7)
chance = 0.0005
flights = rng.geometric(chance, 4000000) * chance * mfp
simulated = np.mean(flights * mid >= phi_i)
assert abs(simulated / np.exp(-a) - 1) < 0.04  # about five sampling errors

# Currents along the example, from quadrature of local rates.
sub = np.array([profile_ratio(phi_i, length_i, f) for f in fields])
gate = np.array([profile_ratio(phi_b, length_g, f) for f in fields])
assert np.allclose(sub, decay / length_i * exp1(phi_i / (mfp * fields)),
                   rtol=1e-6, atol=0)
assert np.allclose(gate, decay / length_g * exp1(phi_b / (mfp * fields)),
                   rtol=1e-6, atol=0)

# Constant prefactors matched to the middle point.
c1, c2 = sub[1] * np.exp(a), gate[1] * np.exp(b)
predicted = c2 * (sub / c1) ** r

# Elimination law, with survival obtained by marching; field and mfp vary.
thermal = const.k / const.e
phonon = 0.063
mfp_hot = mfp * np.tanh(phonon / (800 * thermal)) / np.tanh(
    phonon / (600 * thermal))
for path in (mfp, mfp_hot):
    for f in fields:
        s = c1 * np.exp(log_survival(phi_i, f, path))
        g = c2 * np.exp(log_survival(phi_b, f, path))
        assert abs(g / (c2 * (s / c1) ** r) - 1) < 1e-3
sub_hot = c1 * np.exp(-phi_i / (mfp_hot * mid))
gate_hot = c2 * (sub_hot / c1) ** r

# Slope when prefactors follow from the field profile.
slope_profile = log_slope(
    lambda f: np.log(profile_ratio(phi_b, length_g, f)),
    lambda f: np.log(profile_ratio(phi_i, length_i, f)), mid)
slope_e1 = np.exp(-b) / exp1(b) * exp1(a) / np.exp(-a)
slope_one = (b + 1) / (a + 1)
assert abs(slope_profile / slope_e1 - 1) < 1e-3
assert abs(slope_one / slope_profile - 1) < 0.03  # large-argument expansion


# Isotropic directions, equal masses in silicon and oxide:
# only normal energy above the barrier escapes.
def cone_ratio(peak):
    def rate(x):
        scale = mfp * peak * np.exp(-x / decay)
        part = quad(lambda u: np.exp(-u) * 0.5 * (
            1 - np.sqrt(phi_b / (phi_b + scale * u))), 0, 40,
            epsabs=1e-12, epsrel=1e-9)[0]
        return np.exp(-phi_b / scale) * part / length_g
    return quad(rate, 0, 3 * decay, epsabs=0, epsrel=1e-7, limit=200)[0]


slope_cone = log_slope(
    lambda f: np.log(cone_ratio(f)),
    lambda f: np.log(profile_ratio(phi_i, length_i, f)), mid)
slope_two = (b + 2) / (a + 1)
assert abs(slope_two / slope_cone - 1) < 0.03  # large-argument expansion


# Nonlocal flight ending at the field peak.
def nonlocal_slope(length):
    drop = mid * length
    return r * (1 - phi_i / drop) / (1 - phi_b / drop)


for length in (decay, 10 * decay):
    marched = log_slope(lambda f: log_survival(phi_b, f, mfp, length),
                        lambda f: log_survival(phi_i, f, mfp, length), mid)
    assert abs(marched / nonlocal_slope(length) - 1) < 2e-3
start_i = -decay * np.log(1 - phi_i / (mid * decay))
start_b = -decay * np.log(1 - phi_b / (mid * decay))
for energy, start in ((phi_i, start_i), (phi_b, start_b)):
    marched = log_survival(energy, mid, mfp, decay)
    assert abs(marched / (-start / mfp) - 1) < 1e-3
nonlocal_i = np.exp(-(start_i - phi_i / mid) / mfp)
nonlocal_b = np.exp(-(start_b - phi_b / mid) / mfp)

# Image-force lowering for an oxide field that pulls electrons to the gate,
# with silicon as a perfect conductor and the static oxide permittivity.
oxide_field = 0.5 * MV_CM
permittivity = 3.9
image = const.e / (16 * np.pi * const.epsilon_0 * permittivity) * 1e9
lowering = np.sqrt(const.e * oxide_field * 1e9 /
                   (4 * np.pi * const.epsilon_0 * permittivity))
top = minimize_scalar(lambda x: image / x + oxide_field * x,
                      bounds=(0.1, 20), method="bounded")
assert abs(top.fun / lowering - 1) < 1e-6

# WKB tunnelling below a triangular barrier top; depth u in eV.
mass_ratio = 0.5
mass = mass_ratio * const.m_e
wkb = (4 * np.sqrt(2 * mass) * const.e ** 1.5 /
       (3 * const.hbar * const.e * oxide_field * 1e9))
depth = 0.3
action = quad(lambda x: 2e-9 * np.sqrt(2 * mass * const.e * max(
    depth - oxide_field * x, 0)) / const.hbar, 0, depth / oxide_field)[0]
assert abs(action / (wkb * depth ** 1.5) - 1) < 1e-5


def tunnel_factor(peak):
    scale = mfp * peak
    return 1 + quad(lambda u: np.exp(u / scale - wkb * u ** 1.5) / scale,
                    0, 1, epsabs=1e-11, limit=200)[0]


slope_tunnel = log_slope(
    lambda f: np.log(tunnel_factor(f)) - phi_b / (mfp * f),
    lambda f: -phi_i / (mfp * f), mid)

print(f"Ionization energy: {phi_i:.1f} eV; barrier: {phi_b:.1f} eV")
print(f"Ideal exponent r: {r:.4f}")
print(f"Mean free path: {mfp:.1f} nm; field decay length: {decay:.0f} nm")
print(f"Prefactor lengths: ionization {length_i:.0f} nm, "
      f"gate {length_g:.0f} nm")
print(f"Channel current: {drain_current*1e3:.1f} mA")
print(f"Middle field: {mid/MV_CM:.2f} MV/cm; a = {a:.3f}; b = {b:.3f}")
print(f"Energy scale q*mfp*field: {mfp*mid:.3f} eV")
print(f"Uniform-field paths: ionization {phi_i/mid:.1f} nm, "
      f"barrier {phi_b/mid:.1f} nm")
print(f"Simulated fraction above ionization energy: {simulated:.5f}")
print(f"Formula exp(-a): {np.exp(-a):.5f}; exp(-b): {np.exp(-b):.3e}")
print(f"Matched prefactors: C1 = {c1:.3f}, C2 = {c2:.3e}")
print(f"Power-law constant C2*C1^(-r): {c2*c1**(-r):.3e}")
for f, s, g, p in zip(fields, sub, gate, predicted):
    print(f"Field {f/MV_CM:.2f} MV/cm: Isub/Id = {s:.4e}, "
          f"Ig/Id = {g:.3e}")
    print(f"  Isub = {s*drain_current*1e6:.2f} uA, "
          f"Ig = {g*drain_current*1e12:.4f} pA")
    print(f"  Power-law Ig = {p*drain_current*1e12:.4f} pA; "
          f"power law/integral = {p/g:.3f}")
print(f"Local slope, field profile: {slope_profile:.3f}")
print(f"Estimate (b+1)/(a+1): {slope_one:.3f}")
print(f"Local slope, profile and escape cone: {slope_cone:.3f}")
print(f"Estimate (b+2)/(a+1): {slope_two:.3f}")
print(f"Potential drop field*decay length: {mid*decay:.2f} V")
print(f"Nonlocal paths: ionization {start_i:.1f} nm, "
      f"barrier {start_b:.1f} nm")
print(f"Nonlocal/uniform survival: ionization {nonlocal_i:.3f}, "
      f"barrier {nonlocal_b:.4f}")
print(f"Nonlocal slope at {decay:.0f} nm: {nonlocal_slope(decay):.3f}")
print(f"Nonlocal slope at {10*decay:.0f} nm: "
      f"{nonlocal_slope(10*decay):.3f}")
print(f"Oxide field: {oxide_field/MV_CM:.2f} MV/cm; "
      f"relative permittivity: {permittivity:.1f}")
print(f"Image-force lowering: {lowering:.3f} eV; "
      f"lowered exponent: {(phi_b-lowering)/phi_i:.3f}")
print(f"Gate-current factor from lowering, constant prefactor: "
      f"{np.exp(lowering/(mfp*mid)):.3f}")
print(f"Tunnelling mass: {mass_ratio:.1f} electron masses")
print(f"Gate-current factor from tunnelling: {tunnel_factor(mid):.3f}")
print(f"Local slope with tunnelling: {slope_tunnel:.3f}")
print(f"Largest multiplication excess Isub/Id: {100*sub[-1]:.2f} %")
print(f"Phonon energy for mfp(T): {phonon*1e3:.0f} meV")
print(f"Mean free path at 400 K: {mfp_hot:.2f} nm")
print(f"At 400 K, middle field, constant prefactors: Isub/Id = {sub_hot:.3e}, "
      f"Ig/Id = {gate_hot:.3e}")
print("checks complete")
```

Printed output:

```
Ionization energy: 1.3 eV; barrier: 3.2 eV
Ideal exponent r: 2.4615
Mean free path: 7.8 nm; field decay length: 300 nm
Prefactor lengths: ionization 5 nm, gate 10000 nm
Channel current: 1.0 mA
Middle field: 0.30 MV/cm; a = 5.556; b = 13.675
Energy scale q*mfp*field: 0.234 eV
Uniform-field paths: ionization 43.3 nm, barrier 106.7 nm
Simulated fraction above ionization energy: 0.00385
Formula exp(-a): 0.00387; exp(-b): 1.151e-06
Matched prefactors: C1 = 9.327, C2 = 2.053e-03
Power-law constant C2*C1^(-r): 8.419e-06
Field 0.25 MV/cm: Isub/Id = 1.0101e-02, Ig/Id = 1.290e-10
  Isub = 10.10 uA, Ig = 0.1290 pA
  Power-law Ig = 0.1030 pA; power law/integral = 0.798
Field 0.30 MV/cm: Isub/Id = 3.6058e-02, Ig/Id = 2.362e-09
  Isub = 36.06 uA, Ig = 2.3619 pA
  Power-law Ig = 2.3619 pA; power law/integral = 1.000
Field 0.35 MV/cm: Isub/Id = 9.1190e-02, Ig/Id = 1.924e-08
  Isub = 91.19 uA, Ig = 19.2448 pA
  Power-law Ig = 23.1809 pA; power law/integral = 1.205
Local slope, field profile: 2.272
Estimate (b+1)/(a+1): 2.239
Local slope, profile and escape cone: 2.406
Estimate (b+2)/(a+1): 2.391
Potential drop field*decay length: 9.00 V
Nonlocal paths: ionization 46.8 nm, barrier 131.8 nm
Nonlocal/uniform survival: ionization 0.641, barrier 0.0398
Nonlocal slope at 300 nm: 3.268
Nonlocal slope at 3000 nm: 2.515
Oxide field: 0.50 MV/cm; relative permittivity: 3.9
Image-force lowering: 0.136 eV; lowered exponent: 2.357
Gate-current factor from lowering, constant prefactor: 1.787
Tunnelling mass: 0.5 electron masses
Gate-current factor from tunnelling: 1.211
Local slope with tunnelling: 2.426
Largest multiplication excess Isub/Id: 9.12 %
Phonon energy for mfp(T): 63 meV
Mean free path at 400 K: 6.72 nm
At 400 K, middle field, constant prefactors: Isub/Id = 1.476e-02, Ig/Id = 2.621e-10
checks complete
```
